# Square-root and cube-root coarsening of monolayer islands during growth interruption: a numerical check

```python
"""Coarsening of monolayer islands on a terrace after the growth flux is shut off.

Rate law: dR/dt = K (1/Rc - 1/R) / (Lam R + d)
R: island radius; Rc: critical radius, fixed by conservation of island area.
K = (Omega c0) D Gamma, Gamma = line_tension Omega/(kB T), d = D/k_attach.
Omega: area per atom; c0: adatom density at a straight step; D: diffusivity.
Lam: logarithm of outer diffusion length over R, constant at fixed coverage.
Results under test:
  attachment limited:  Rc^2 = Rc(0)^2 + (1/2) (K/d) t
  diffusion limited:   Rc^3 = Rc(0)^3 + (4/9) (K/Lam) t
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, cumulative_trapezoid
from scipy.special import ellipe


def g_attach(u):
    return 8 * np.exp(2) * u * (2 - u)**-4 * np.exp(-4 / (2 - u))


def g_diff(u):
    norm = 2 * 1.5**(10 / 9) * 3**(8 / 9) * np.exp(2 / 3)
    return (norm * u**2 * (1.5 - u)**(-28 / 9) * (u + 3)**(-17 / 9)
            * np.exp(-1 / (1.5 - u)))


def cdf_table(g, u_max):
    u = np.linspace(0, u_max * (1 - 1e-5), 20001)
    c = cumulative_trapezoid(g(u), u, initial=0)
    return u, c / c[-1]


def sample(g, u_max, count):
    u, c = cdf_table(g, u_max)
    return np.interp((np.arange(count) + 0.5) / count, c, u)


def ripen(R, K, lam, d, r_end, t_end=np.inf, eps=0.01):
    """Evolve islands; only area conservation determines the critical radius.
    The variable w = lam R^3/3 + d R^2/2 stays regular as an island vanishes."""
    grid = 3 * r_end * np.linspace(0, 1, 30001)**2
    wgrid = lam * grid**3 / 3 + d * grid**2 / 2
    w = lam * R**3 / 3 + d * R**2 / 2
    area = np.sum(R**2)
    x = np.sum(1 / (lam * R + d)) / np.sum(R / (lam * R + d))
    t = 0.0
    rows = [(t, 1 / x, R.mean(), len(R))]
    while 1 / x < r_end and t < t_end:
        dt = eps * (lam / x + d) / (x * x * K)
        slope = 2 * K * dt * np.sum(R / (lam * R + d))
        for _ in range(3):
            trial = np.interp(w + K * dt * (R * x - 1), wgrid, grid)
            x -= (np.sum(trial**2) - area) / slope
        w = w + K * dt * (R * x - 1)
        w = w[w > 0]
        R = np.interp(w, wgrid, grid)
        rows.append((t + dt / 2, 1 / x, R.mean(), len(R)))
        t += dt
    assert abs(np.sum(R**2) / area - 1) < 2e-3
    return np.array(rows), R, x


def growth_exponent(rows, r1, factor):
    """Exponent from two successive enlargement times; no time origin needed."""
    radius = np.maximum.accumulate(rows[:, 2])
    t1, t2, t3 = np.interp([r1, r1 * factor, r1 * factor**2], radius, rows[:, 0])
    return np.log(factor) / np.log((t3 - t2) / (t2 - t1))


def place(R, coverage, rng):
    side = np.sqrt(np.pi * np.sum(R**2) / coverage)
    order = np.sort(R)[::-1]
    pos = np.zeros((len(R), 2))
    done = 0
    while done < len(R):
        p = rng.random(2) * side
        gap = np.hypot(*(pos[:done] - p).T) - order[:done] - order[done]
        if done == 0 or gap.min() > 0:
            pos[done] = p
            done += 1
    return order, pos


def many_island_speeds(R, pos, d):
    """Edge speeds for K = 1, each island acting as a logarithmic source."""
    n = len(R)
    dist = np.hypot(pos[:, None, 0] - pos[None, :, 0],
                    pos[:, None, 1] - pos[None, :, 1])
    np.fill_diagonal(dist, 1.0)
    M = np.ones((n + 1, n + 1))
    M[:n, :n] = np.log(dist)
    M[np.arange(n), np.arange(n)] = np.log(R) - d / R
    M[n, n] = 0
    q = np.linalg.solve(M, np.append(1 / R, 0))[:n]
    return q / R


# ---------- rough parameters of an arsenide growth interruption ----------
T = 850.0                  # K
kT = constants.k * T / constants.e
site = 0.40                # nm
Omega = site**2            # nm^2
tension = 0.15             # eV/nm
D_cm = 5e-9                # cm^2/s
D = D_cm * 1e14            # nm^2/s
ad_cov = 0.01              # adatoms per site at a straight step
theta = 0.20               # island coverage
R0 = 10.0                  # nm
t_stop = 60.0              # s
Gamma = tension * Omega / kT
Lam = 0.5 * np.log(1 / theta)
K = ad_cov * D * Gamma

# ---------- chemical potential from the edge energy ----------
atoms = np.pi * R0**2 / Omega
edge_energy = lambda n: tension * 2 * np.pi * np.sqrt(n * Omega / np.pi)
mu = edge_energy(atoms + 0.5) - edge_energy(atoms - 0.5)
assert abs(mu / (tension * Omega / R0) - 1) < 1e-5

# ---------- flux from a grid solution of the radial boundary problem ----------
flux_error = 0
for d_test in (0.4, 5.0, 300.0):
    r = np.linspace(R0, R0 / np.sqrt(theta), 501)
    h = r[1] - r[0]
    face = (r[1:] + r[:-1]) / 2
    M = np.zeros((501, 501))
    rhs = np.zeros(501)
    M[0, 0] = R0 / d_test + face[0] / h
    M[0, 1] = -face[0] / h
    rhs[0] = R0 / d_test * 1.0
    for i in range(1, 500):
        M[i, i - 1], M[i, i + 1] = face[i - 1] / h, face[i] / h
        M[i, i] = -(face[i - 1] + face[i]) / h
    M[500, 500], rhs[500] = 1, 1.3
    c = np.linalg.solve(M, rhs)
    inflow = 2 * np.pi * face[250] * (c[251] - c[250]) / h
    formula = 2 * np.pi * 0.3 / (Lam + d_test / R0)
    flux_error = max(flux_error, abs(inflow / formula - 1))
assert flux_error < 1e-4

# ---------- distributions: normalization and area conservation ----------
assert abs(quad(g_attach, 0, 2)[0] - 1) < 1e-6
assert abs(quad(lambda u: u * g_attach(u), 0, 2)[0] - 1) < 1e-6
assert abs(quad(g_diff, 0, 1.5)[0] - 1) < 1e-6
assert abs(quad(lambda u: g_diff(u) / u, 0, 1.5)[0] - 1) < 1e-6
mean_diff = quad(lambda u: u * g_diff(u), 0, 1.5)[0]

# ---------- ensemble tests in reduced units ----------
count = 20000
start_a = sample(g_attach, 2.0, count)
start_d = sample(g_diff, 1.5, count)
slopes, shape_errors = [], []
for start, lam, d, power, g, top in ((start_a, 0, 1, 2, g_attach, 2.0),
                                    (start_d, 1, 0, 3, g_diff, 1.5)):
    rows, R, x = ripen(start, 1.0, lam, d, 3.0)
    slopes.append(np.polyfit(rows[:, 0], rows[:, 1]**power, 1)[0])
    u, cdf = cdf_table(g, top)
    rank = (np.arange(len(R)) + 0.5) / len(R)
    shape_errors.append(np.max(np.abs(np.interp(R * x, u, cdf) - rank)))
# First-order time steps and the finite ensemble limit the accuracy.
assert abs(slopes[0] / (1 / 2) - 1) < 0.03
assert abs(slopes[1] / (4 / 9) - 1) < 0.03
assert max(shape_errors) < 0.03

# Wrong starting shapes relax only slowly, hence the wider tolerance.
rows_a, _, _ = ripen(start_d, 1.0, 0, 1, 7.5)
rows_d, _, _ = ripen(start_a, 1.0, 1, 0, 7.5)
exp_a = growth_exponent(rows_a, 2.5, 1.6)
exp_d = growth_exponent(rows_d, 2.5, 1.6)
assert abs(exp_a - 1 / 2) < 0.05
assert abs(exp_d - 1 / 3) < 0.05

# ---------- many-island field: size scaling and neighbour effects ----------
rng = np.random.default_rng(7)
lam_eff = []
for trial_number in range(4):
    R, pos = place(sample(g_diff, 1.5, 400), theta, rng)
    speed = many_island_speeds(R, pos, 0.0)
    mean_field = (np.mean(1 / R) - 1 / R) / R
    lam_eff.append(np.sum(mean_field) / np.sum(speed))
scale = 3.0
scaling = []
for d_test, power in ((0.0, 2), (1e6, 1)):
    v1 = many_island_speeds(R, pos, d_test)
    v2 = many_island_speeds(scale * R, scale * pos, d_test)
    assert np.linalg.norm(v2 * scale**power - v1) < 1e-3 * np.linalg.norm(v1)
    scaling.append(-np.log(np.linalg.norm(v2) / np.linalg.norm(v1)) / np.log(scale))
lam_many = np.mean(lam_eff)

# ---------- worked example ----------
barriers = np.array([0.0, 0.30, 0.50])
lengths = site * np.exp(barriers / kT)
A = K / lengths[2]
B = K / Lam
law_a = lambda t: np.sqrt(R0**2 + A * t / 2)
law_d = lambda t: np.cbrt(R0**3 + 4 * B * t / 9)
full = []
for d, start in zip(lengths, (start_d, start_a, start_a)):
    rows, _, _ = ripen(R0 * start, K, Lam, d, 80.0, 1.05 * t_stop)
    full.append([np.interp(t_stop, rows[:, 0], rows[:, j]) for j in (1, 2)])
assert abs(full[0][0] / law_d(t_stop) - 1) < 0.03
assert abs(full[2][0] / law_a(t_stop) - 1) < 0.03
rows_mix, _, _ = ripen(R0 * start_a, K, Lam, lengths[1], 37.0)
exp_mix = growth_exponent(rows_mix, 15.0, 1.5)
assert 1 / 3 < exp_mix < 1 / 2
Ra, Rd = law_a(t_stop), law_d(t_stop)
slope_a = (1 - (R0 / Ra)**2) / 2
slope_d = (1 - (R0 / Rd)**3) / 3

# ---------- size of neglected effects ----------
E_des = 2.7                # eV, rough
des_rate = 1e13 * np.exp(-E_des / kT)
des_loss = ad_cov * des_rate * t_stop / theta
# ripen() omits the steps bounding the terrace. At this miscut they would drain
# nearly all island area within t_stop in the diffusion case and about half in
# the attachment case, so the computed radii need much wider terraces.
miscut, step_height = 0.05, 0.28      # degree, nm
terrace = step_height / np.tan(np.radians(miscut))
spacing = lambda R: R * np.sqrt(np.pi / theta)
storage = ad_cov * (1 - theta) * Gamma / R0 / theta
relax_d = R0**2 / theta / D
relax_a = R0 * lengths[2] / (2 * theta * D)
ripe_d = lambda R: 27 * R**3 / (4 * B)
ripe_a = lambda R: 4 * R**2 / A
assert relax_d < 0.05 * ripe_d(R0) and relax_a < 0.05 * ripe_a(R0)


def migration_ratio(R, d, ripening_time):
    """Ripening time over the time for two islands to diffuse across their gap."""
    D_island = ad_cov * D * Omega / (np.pi * R * (R + d))
    return ripening_time * 8 * D_island / (spacing(R) - 2 * R)**2


aspect = 2.0
long_axis, short_axis = np.sqrt(aspect), 1 / np.sqrt(aspect)
perimeter = 4 * long_axis * ellipe(1 - 1 / aspect**2) / (2 * np.pi)
log_shift = np.log((long_axis + short_axis) / 2) / Lam
R_many = np.cbrt(R0**3 + 4 * K / lam_many * t_stop / 9)

print(f"Temperature: {T:.0f} K; thermal energy: {kT:.5f} eV")
print(f"Site length: {site:.2f} nm; area per atom: {Omega:.3f} nm^2")
print(f"Line tension: {tension:.2f} eV/nm; Gamma: {Gamma:.4f} nm")
print(f"Adatom diffusivity: {D_cm:.1e} cm^2/s = {D:.1e} nm^2/s")
print(f"Equilibrium adatom coverage: {ad_cov:.3f}; island coverage: {theta:.2f}")
print(f"Initial critical radius in the limit laws: {R0:.1f} nm; interruption: {t_stop:.0f} s")
print(f"Cell logarithm Lam: {Lam:.4f}; K: {K:.1f} nm^3/s")
print(f"Edge chemical potential at start: {1000 * mu:.3f} meV")
print(f"Largest relative error of flux formula: {flux_error:.1e}")
print(f"Attachment slope d(Rc^2)/dt, reduced: {slopes[0]:.4f}; theory {1/2:.4f}")
print(f"Diffusion slope d(Rc^3)/dt, reduced: {slopes[1]:.4f}; theory {4/9:.4f}")
print(f"Largest CDF deviations, attachment/diffusion: {shape_errors[0]:.4f}, {shape_errors[1]:.4f}")
print(f"Mean R/Rc in diffusion-limited state: {mean_diff:.4f}")
print(f"Exponent from wrong initial shape, attachment: {exp_a:.4f}")
print(f"Exponent from wrong initial shape, diffusion: {exp_d:.4f}")
print(f"Many-island speed powers, diffusion/attachment: {scaling[0]:.4f}, {scaling[1]:.4f}")
for E, d, result in zip(barriers, lengths, full):
    print(f"Barrier {E:.2f} eV: d = {d:.2f} nm, k = {D/d:.3e} nm/s, d/Lam = {d/Lam:.2f} nm")
    print(f"  full kinetics at {t_stop:.0f} s: Rc = {result[0]:.2f} nm, mean R = {result[1]:.2f} nm")
print(f"Mixed-case exponent, mean R from 15 to 33.75 nm: {exp_mix:.4f}")
print(f"A for 0.50 eV barrier: {A:.4f} nm^2/s; A/2: {A/2:.4f} nm^2/s")
print(f"B without barrier: {B:.2f} nm^3/s; 4B/9: {4*B/9:.2f} nm^3/s")
for t in (1.0, 10.0, t_stop):
    print(f"Limit laws at {t:.0f} s: attachment Rc = {law_a(t):.2f} nm, diffusion Rc = {law_d(t):.2f} nm")
print(f"Local log-log slopes at {t_stop:.0f} s, attachment/diffusion: {slope_a:.4f}, {slope_d:.4f}")
print(f"Second-order/first-order Gibbs-Thomson term at start: {100*Gamma/(2*R0):.2f} %")
print(f"Excess adatoms stored / island atoms at start: {100*storage:.3f} %")
print(f"Adatom relaxation time, upper estimate, diffusion/attachment: {relax_d:.2e}, {relax_a:.2e} s")
print(f"Ripening time R/(dR/dt) at start, diffusion/attachment: {ripe_d(R0):.2f}, {ripe_a(R0):.2f} s")
print(f"Desorption barrier: {E_des:.2f} eV; rate per adatom: {des_rate:.2e} 1/s")
print(f"Island area lost by desorption in {t_stop:.0f} s: {100*des_loss:.3f} %")
print(f"Miscut: {miscut:.2f} degree; step height: {step_height:.2f} nm; terrace: {terrace:.1f} nm")
print(f"Final spacing if all islands had R = Rc, diffusion/attachment: {spacing(Rd):.1f}, {spacing(Ra):.1f} nm")
print(f"That spacing/terrace width (no measure of area lost to steps), diffusion/attachment: {spacing(Rd)/terrace:.3f}, {spacing(Ra)/terrace:.3f}")
print(f"Ripening/migration time ratio, diffusion start/end: {migration_ratio(R0,lengths[0],ripe_d(R0)):.3f}, {migration_ratio(Rd,lengths[0],ripe_d(Rd)):.3f}")
print(f"Ripening/migration time ratio, attachment start/end: {migration_ratio(R0,lengths[2],ripe_a(R0)):.3f}, {migration_ratio(Ra,lengths[2],ripe_a(Ra)):.3f}")
print(f"Aspect ratio {aspect:.0f}: perimeter increase {100*(perimeter-1):.2f} %, far-field estimate of Lam decrease {100*log_shift:.2f} %")
print(f"Many-island momentary Lam, random layouts: {lam_many:.3f}; spread over 4 layouts: {np.std(lam_eff):.3f}")
print(f"Growth-law Rc at {t_stop:.0f} s if that momentary Lam persisted (it does not): {R_many:.2f} nm")
print("success")
```

Printed output:

```
Temperature: 850 K; thermal energy: 0.07325 eV
Site length: 0.40 nm; area per atom: 0.160 nm^2
Line tension: 0.15 eV/nm; Gamma: 0.3277 nm
Adatom diffusivity: 5.0e-09 cm^2/s = 5.0e+05 nm^2/s
Equilibrium adatom coverage: 0.010; island coverage: 0.20
Initial critical radius in the limit laws: 10.0 nm; interruption: 60 s
Cell logarithm Lam: 0.8047; K: 1638.3 nm^3/s
Edge chemical potential at start: 2.400 meV
Largest relative error of flux formula: 2.4e-07
Attachment slope d(Rc^2)/dt, reduced: 0.4984; theory 0.5000
Diffusion slope d(Rc^3)/dt, reduced: 0.4433; theory 0.4444
Largest CDF deviations, attachment/diffusion: 0.0016, 0.0028
Mean R/Rc in diffusion-limited state: 1.0665
Exponent from wrong initial shape, attachment: 0.5131
Exponent from wrong initial shape, diffusion: 0.3265
Many-island speed powers, diffusion/attachment: 2.0000, 1.0000
Barrier 0.00 eV: d = 0.40 nm, k = 1.250e+06 nm/s, d/Lam = 0.50 nm
  full kinetics at 60 s: Rc = 37.93 nm, mean R = 40.43 nm
Barrier 0.30 eV: d = 24.03 nm, k = 2.080e+04 nm/s, d/Lam = 29.86 nm
  full kinetics at 60 s: Rc = 32.29 nm, mean R = 33.74 nm
Barrier 0.50 eV: d = 368.67 nm, k = 1.356e+03 nm/s, d/Lam = 458.13 nm
  full kinetics at 60 s: Rc = 15.10 nm, mean R = 15.16 nm
Mixed-case exponent, mean R from 15 to 33.75 nm: 0.3893
A for 0.50 eV barrier: 4.4438 nm^2/s; A/2: 2.2219 nm^2/s
B without barrier: 2035.85 nm^3/s; 4B/9: 904.82 nm^3/s
Limit laws at 1 s: attachment Rc = 10.11 nm, diffusion Rc = 12.40 nm
Limit laws at 10 s: attachment Rc = 11.06 nm, diffusion Rc = 21.58 nm
Limit laws at 60 s: attachment Rc = 15.27 nm, diffusion Rc = 38.10 nm
Local log-log slopes at 60 s, attachment/diffusion: 0.2857, 0.3273
Second-order/first-order Gibbs-Thomson term at start: 1.64 %
Excess adatoms stored / island atoms at start: 0.131 %
Adatom relaxation time, upper estimate, diffusion/attachment: 1.00e-03, 1.84e-02 s
Ripening time R/(dR/dt) at start, diffusion/attachment: 3.32, 90.01 s
Desorption barrier: 2.70 eV; rate per adatom: 9.80e-04 1/s
Island area lost by desorption in 60 s: 0.294 %
Miscut: 0.05 degree; step height: 0.28 nm; terrace: 320.9 nm
Final spacing if all islands had R = Rc, diffusion/attachment: 151.0, 60.5 nm
That spacing/terrace width (no measure of area lost to steps), diffusion/attachment: 0.471, 0.189
Ripening/migration time ratio, diffusion start/end: 0.168, 0.046
Ripening/migration time ratio, attachment start/end: 0.126, 0.081
Aspect ratio 2: perimeter increase 9.03 %, far-field estimate of Lam decrease 7.32 %
Many-island momentary Lam, random layouts: 1.731; spread over 4 layouts: 0.113
Growth-law Rc at 60 s if that momentary Lam persisted (it does not): 29.71 nm
success
```
